Dear colleague,

If the Grüneisen parameter of a crystal changes sign with temperature at fixed volume, no single characteristic temperature $\theta(V)$ can describe its thermal free energy. This letter derives that statement from a consistency condition between the Grüneisen parameter and the heat capacity, and then evaluates the condition for a model crystal that takes one of its frequencies from silicon.

\textbf{Premises and conventions.} Consider a fixed amount of a crystal under hydrostatic pressure $P$, in equilibrium states labelled by temperature $T>0$ and volume $V$. The Helmholtz free energy $F(T,V)$ has continuous third derivatives, and the heat capacity $C_V$ of the whole amount is positive. The states fill an open, connected region of the $(T,V)$ plane. Each line of constant $V$ meets this region in one interval of $T$, and each line of constant entropy $S$ meets it in one connected arc, along which $V$ runs through an interval. Logarithms of $T$ and $V$ are taken after division by fixed reference values, so that $d\ln V=dV/V$. With $E$ the internal energy, the Grüneisen parameter is defined by
\begin{equation}
\gamma = V\left(\frac{\partial P}{\partial E}\right)_V .
\label{def}
\end{equation}

\textbf{The differential of the temperature.} At constant volume $dE=C_V\,dT$, so (\ref{def}) becomes $\gamma=(V/C_V)(\partial P/\partial T)_V$. From $dF=-S\,dT-P\,dV$, equality of the mixed second derivatives of $F$ gives the Maxwell relation $(\partial P/\partial T)_V=(\partial S/\partial V)_T$. Hence
\begin{equation}
\gamma=\frac{V}{C_V}\left(\frac{\partial P}{\partial T}\right)_V
=\frac{V}{C_V}\left(\frac{\partial S}{\partial V}\right)_T .
\label{gam}
\end{equation}
The differential of the entropy has the coefficients $(\partial S/\partial T)_V=C_V/T$ and, by (\ref{gam}), $(\partial S/\partial V)_T=\gamma C_V/V$. Therefore
\begin{equation}
dS=C_V\left(d\ln T+\gamma\,d\ln V\right).
\label{ds}
\end{equation}
Since $C_V>0$, the entropy increases strictly with $T$ at fixed $V$, and $(S,V)$ can replace $(T,V)$ as coordinates. Solving (\ref{ds}) for the temperature gives
\begin{equation}
d\ln T=\frac{1}{C_V}\,dS-\gamma\,d\ln V .
\label{dlnt}
\end{equation}
In particular, $\gamma=-(\partial\ln T/\partial\ln V)_S$: where $\gamma$ is positive, adiabatic compression heats the crystal, and where $\gamma$ is negative, it cools it.

\textbf{The consistency condition.} The left side of (\ref{dlnt}) is the differential of a function of $S$ and $V$ with continuous second derivatives. Its mixed second derivatives are equal, which requires
\begin{equation}
\left(\frac{\partial}{\partial\ln V}\frac{1}{C_V}\right)_S
=-\left(\frac{\partial\gamma}{\partial S}\right)_V .
\label{mixed}
\end{equation}
The left side equals $-(1/C_V)(\partial\ln C_V/\partial\ln V)_S$. Multiplication by $-C_V$ gives $(\partial\ln C_V/\partial\ln V)_S=C_V(\partial\gamma/\partial S)_V$. At constant volume $dS=C_V\,dT/T$, so that $C_V(\partial\gamma/\partial S)_V=T(\partial\gamma/\partial T)_V$. The result is
\begin{equation}
\left(\frac{\partial\ln C_V}{\partial\ln V}\right)_S
=T\left(\frac{\partial\gamma}{\partial T}\right)_V .
\label{main}
\end{equation}

Two other forms of (\ref{main}) are needed below. The right side is $(\partial\gamma/\partial\ln T)_V$, so integration between two temperatures at the same volume yields
\begin{equation}
\gamma(T_b,V)-\gamma(T_a,V)=\int_{T_a}^{T_b}
\left(\frac{\partial\ln C_V}{\partial\ln V}\right)_S\frac{dT}{T}.
\label{integrated}
\end{equation}
Along an isentrope $d\ln T=-\gamma\,d\ln V$, and the chain rule turns the adiabatic derivative into isothermal and isochoric ones:
\begin{equation}
\left(\frac{\partial\ln C_V}{\partial\ln V}\right)_S
=\left(\frac{\partial\ln C_V}{\partial\ln V}\right)_T
-\gamma\left(\frac{\partial\ln C_V}{\partial\ln T}\right)_V .
\label{iso}
\end{equation}
At a state with $\gamma=0$ the adiabatic and isothermal derivatives of $C_V$ with respect to volume therefore coincide.

\textbf{When $\gamma$ depends on volume alone.} Under the premises above, the following four statements are equivalent:

(a) $\gamma$ is a function of $V$ alone;

(b) $C_V$ is a function of $S$ alone;

(c) $S=\sigma(T/\theta(V))$, with a positive function $\theta$ and a function $\sigma$ of positive slope;

(d) $F=U_0(V)+T f(T/\theta(V))$.

\emph{From (a) to (b) and back.} If (a) holds, the right side of (\ref{main}) vanishes throughout the region. Then $C_V$ is constant along each isentrope, because each isentrope is one connected arc, and this is (b). If (b) holds, the left side of (\ref{main}) vanishes. Then $\gamma$ is constant along each line of constant volume, because each such line meets the region in one interval, and this is (a).

\emph{From (b) to (c).} Statement (a) is now available as well, so both coefficients in (\ref{dlnt}) depend on a single variable. Define
\begin{equation}
g(S)=\int\frac{dS}{C_V(S)},\qquad
\ln\theta(V)=-\int\gamma(V)\,d\ln V .
\label{gtheta}
\end{equation}
The differential of $\ln T-g(S)-\ln\theta(V)$ is zero, so this combination is constant on the connected region. The constant is absorbed in $\theta$, which leaves $g(S)=\ln(T/\theta)$. Because $g'=1/C_V>0$, the function $g$ can be inverted, and $S$ is an increasing function $\sigma$ of $T/\theta(V)$. Differentiation of the second definition in (\ref{gtheta}) gives
\begin{equation}
\gamma(V)=-\frac{d\ln\theta}{d\ln V}.
\label{gammatheta}
\end{equation}

\emph{From (c) to (d).} Write $x=T/\theta(V)$ and let $\Phi$ be an antiderivative of $\sigma$. At fixed volume,
\begin{equation}
\frac{\partial}{\partial T}\left[F+\theta\,\Phi(T/\theta)\right]
=-S+\sigma(T/\theta)=0 .
\end{equation}
The bracket is therefore a function of volume alone, which is called $U_0(V)$. With $f(x)=-\Phi(x)/x$ one has $-\theta\,\Phi(x)=T f(x)$, and (d) follows.

\emph{From (d) to (a).} The entropy $S=-\partial F/\partial T=-f(x)-x f'(x)$ depends on $x$ alone; call it $\sigma(x)$. Then $C_V=x\sigma'(x)$, while $V(\partial S/\partial V)_T=-x\sigma'(x)\,d\ln\theta/d\ln V$. Their ratio, by (\ref{gam}), is $-d\ln\theta/d\ln V$, a function of volume alone. This closes the chain and confirms (\ref{gammatheta}).

\textbf{The equation of state.} The scaling form (d) leads directly to the Mie--Grüneisen pressure. Differentiating $F=U_0-\theta\,\Phi(T/\theta)$ gives
\begin{equation}
P=-\frac{dU_0}{dV}-\frac{d\theta}{dV}\left[x\sigma(x)-\Phi(x)\right],
\qquad
E=F+TS=U_0+\theta\left[x\sigma(x)-\Phi(x)\right].
\end{equation}
Eliminating the bracket and using (\ref{gammatheta}), one finds
\begin{equation}
P=-\frac{dU_0}{dV}+\frac{\gamma(V)}{V}\left[E-U_0(V)\right].
\label{mg}
\end{equation}
Adding a constant $k$ to $\Phi$ adds $k\theta(V)$ to $U_0$. The two resulting changes on the right side of (\ref{mg}), $-k\,d\theta/dV$ and $-\gamma k\theta/V$, cancel by (\ref{gammatheta}), so the pressure does not depend on this choice.

\textbf{What a change of sign implies.} Suppose that $\gamma(T_a,V)<0<\gamma(T_b,V)$ at one volume. Then (a) is false, and with it (b), (c) and (d): no choice of $\theta(V)$ reproduces the entropy over a region that contains both states. By continuity there is a temperature $T_0$ between $T_a$ and $T_b$ at which $\gamma=0$. There the isentrope has zero slope in the $(T,V)$ plane. Equation (\ref{integrated}) also shows that the adiabatic logarithmic derivative $(\partial\ln C_V/\partial\ln V)_S$ has a positive average over $\ln T$ between $T_a$ and $T_b$ if $T_b>T_a$.

The sign of $\gamma$ can be read from the thermal expansion. Let $\beta$ be the volume expansivity at constant pressure and $K_T>0$ the isothermal bulk modulus. Setting $dV=0$ in $dV/V=\beta\,dT-dP/K_T$ gives $(\partial P/\partial T)_V=\beta K_T$, and (\ref{gam}) becomes $\gamma=V\beta K_T/C_V$. So $\gamma$ and $\beta$ have the same sign. For silicon the compiled linear expansion at 293 K is 2.6 ppm/K (Kaye and Laby Online). It is positive, so $\gamma$ is positive in silicon at that temperature.

\textbf{A model with two groups of vibrations.} To see (\ref{main}) at work, take a model crystal whose cell carries two groups of harmonic oscillators, with assumed numbers $n_1=2$ and $n_2=4$. Let $\nu_i$ be the wavenumber of group $i$ at a reference volume $V_0$. The characteristic temperatures are
\begin{equation}
\theta_i(V)=\frac{hc\,\nu_i}{k_B}\left(\frac{V}{V_0}\right)^{-\gamma_i},
\qquad x_i=\frac{\theta_i(V)}{T},
\label{thetai}
\end{equation}
with constant $\gamma_i$; from here on $x_i$ denotes the inverse ratio $\theta_i/T$. Including the zero-point energy, and with $U_0(V)$ now the static lattice energy, the free energy per cell is
\begin{equation}
F=U_0(V)+k_BT\sum_{i=1}^{2} n_i\ln\left[2\sinh(x_i/2)\right].
\end{equation}
Differentiation with respect to temperature gives
\begin{equation}
\frac{S}{k_B}=\sum_i n_i\left[\frac{x_i}{2}\coth\frac{x_i}{2}
-\ln\left(2\sinh\frac{x_i}{2}\right)\right],\qquad
\frac{C_V}{k_B}=\sum_i n_i c_i,\qquad
c_i=\frac{(x_i/2)^2}{\sinh^2(x_i/2)} .
\label{sc}
\end{equation}
Each term of the entropy depends on $V$ and $T$ through $x_i$, with $d\ln x_i=-\gamma_i\,d\ln V-d\ln T$. Its derivative with respect to $\ln V$ at fixed $T$ is thus $\gamma_i$ times its derivative with respect to $\ln T$ at fixed $V$, which is $n_ic_i$. Equation (\ref{gam}) then gives the weighted mean
\begin{equation}
\gamma=\frac{n_1\gamma_1c_1+n_2\gamma_2c_2}{n_1c_1+n_2c_2}
=\gamma_2-(\gamma_2-\gamma_1)w,\qquad
w=\frac{n_1c_1}{n_1c_1+n_2c_2}.
\label{mean}
\end{equation}

For the temperature derivative, (\ref{sc}) yields
\begin{equation}
\lambda_i\equiv\left(\frac{\partial\ln c_i}{\partial\ln T}\right)_V
=x_i\coth\frac{x_i}{2}-2 .
\end{equation}
Since $w/(1-w)=n_1c_1/(n_2c_2)$, the derivative of $w$ with respect to $\ln T$ is $w(1-w)(\lambda_1-\lambda_2)$. Inserted in (\ref{mean}), this gives
\begin{equation}
T\left(\frac{\partial\gamma}{\partial T}\right)_V
=(\gamma_2-\gamma_1)\,w(1-w)
\left[x_2\coth\frac{x_2}{2}-x_1\coth\frac{x_1}{2}\right].
\label{slope}
\end{equation}
The function $x\coth(x/2)$ has the derivative $(\sinh x-x)/[2\sinh^2(x/2)]$, which is positive for $x>0$. Hence, if $\gamma_2>\gamma_1$ and $\theta_2>\theta_1$, the parameter $\gamma$ rises with temperature at every $T>0$.

In the limit $T\to0$ the ratio $c_2/c_1$ tends to zero and $\gamma\to\gamma_1$. In the limit $T\to\infty$ both $c_i$ tend to 1 and $\gamma\to(n_1\gamma_1+n_2\gamma_2)/(n_1+n_2)$. If the first limit is negative and the second positive, $\gamma$ has one zero $T_0$ at the given volume. There (\ref{mean}) gives $w=\gamma_2/(\gamma_2-\gamma_1)$, and (\ref{slope}) reduces to
\begin{equation}
D\equiv T_0\left(\frac{\partial\gamma}{\partial T}\right)_V
=\frac{-\gamma_1\gamma_2}{\gamma_2-\gamma_1}
\left[x_2\coth\frac{x_2}{2}-x_1\coth\frac{x_1}{2}\right].
\label{D}
\end{equation}

The left side of (\ref{main}) can be found separately. At $T_0$ the isentrope satisfies $d\ln T=0$ to first order, so $d\ln x_i=-\gamma_i\,d\ln V$. Since $c_i$ depends on $x_i$ alone, $d\ln c_i=\lambda_i\gamma_i\,d\ln V$. The heat capacity then changes by
\begin{equation}
d\ln C_V=\left[w\lambda_1\gamma_1+(1-w)\lambda_2\gamma_2\right]d\ln V
=\frac{-\gamma_1\gamma_2}{\gamma_2-\gamma_1}(\lambda_2-\lambda_1)\,d\ln V
=D\,d\ln V ,
\end{equation}
in agreement with (\ref{main}).

\textbf{Numerical illustration.} For the stiff group take the compiled transverse optical frequency of silicon, $\nu_2=517$ cm$^{-1}$ (300 K, Ioffe Institute), as the value at $V_0$. The soft group has the assumed wavenumber $\nu_1=150$ cm$^{-1}$, and the assumed mode parameters are $\gamma_1=-0.5$ and $\gamma_2=1$. The results below belong to this model, not to silicon itself.

Equation (\ref{thetai}) gives $\theta_1=216$ K and $\theta_2=744$ K at $V_0$. As $T$ rises from zero to infinity, $\gamma$ rises from −0.5 to 0.500. The condition $n_1\gamma_1c_1+n_2\gamma_2c_2=0$ places its zero at $T_0=161$ K. At 293 K the model has $\gamma=0.335$, with the positive sign that the compiled expansion requires for silicon. At $T_0$ equation (\ref{D}) gives
\begin{equation}
\left(\frac{\partial\ln C_V}{\partial\ln V}\right)_S
=T_0\left(\frac{\partial\gamma}{\partial T}\right)_V=0.804.
\end{equation}

Now compress the model crystal adiabatically from $(T_0,V_0)$ to $V/V_0=0.99$. Solving $S(T,V)=S(T_0,V_0)$ with the entropy in (\ref{sc}) gives a temperature lower by 7.8 mK. The heat capacity at the end point is lower by 0.809 per cent, while the linear estimate $D\ln(V_0/V)$ is 0.808 per cent. Under the scaling form (d), $C_V$ would be a function of $S$ alone and this adiabatic change would be zero. The fall in $C_V$ at constant entropy is thus the direct signature that no single $\theta(V)$ describes the model.